# Valley number and saturation current in a degenerate ballistic channel: test program

```python
# Result under test: degenerate ballistic saturation current J of a 2D channel
# with g identical isotropic valleys obeys
#   J ~ g           at fixed eta (quantum-capacitance limit),
#   J ~ g**(-1/2)   at fixed sheet density n,
#   J ~ g/(1+g*r)**1.5 at fixed gate overdrive V.
# eta: source Fermi level minus barrier top (eV); m: valley mass;
# r: quantum capacitance of one half-filled valley / insulator capacitance C.
# "copies" is the number of spin-valley copies of the band.
# Internal units are SI, except energies, which are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, kB = const.e, const.hbar, const.k
SPIN = 2

# Rough typical inputs, regime of monolayer MoS2
mass_ratio = 0.5
m = mass_ratio * const.m_e
valleys = 2
eot = 1.0e-9
overdrive = 0.5
drain_bias = 0.5
channel_length = 10e-9
barrier_drop = 0.1          # eV, fall of the barrier at half the channel length
mobility = 50e-4            # m2/Vs
contact_resistance = 1e-4   # ohm m, source side
spin_splitting = 0.003      # eV
q_valley_offset = 0.2       # eV
band_gap = 2.0              # eV
high_k = 20.0
temperature = 300.0
C = 3.9 * const.epsilon_0 / eot


def density(eta, copies):
    return copies * m * eta * q / (4 * np.pi * hbar**2)


def current(eta, copies):
    return copies * q * np.sqrt(2 * m) * (eta * q)**1.5 / (3 * np.pi**2 * hbar**2)


def wave_number(eta):
    return np.sqrt(2 * m * eta * q) / hbar


def one_valley_ratio(cap):
    return q**2 * SPIN * m / (4 * np.pi * hbar**2 * cap)


def gate_current(g, cap, volts):
    return current(volts / (1 + g * one_valley_ratio(cap)), SPIN * g)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


r = one_valley_ratio(C)
eta_one = overdrive / (1 + r)
k_ref = wave_number(eta_one)


def right_movers(g, side=2000):
    """Right-moving states of g separate valleys, sorted by energy."""
    half = 4.2 * k_ref
    dk = 2 * half / side
    axis = -half + dk * (np.arange(side) + 0.5)
    kx, ky = axis[:, None], axis[None, :]
    radius = 0.0 if g == 1 else 3 * k_ref
    energy = np.full((side, side), np.inf)
    for i in range(g):
        angle = 2 * np.pi * i / g + 0.2
        cx, cy = radius * np.cos(angle), radius * np.sin(angle)
        energy = np.minimum(energy, (kx - cx)**2 + (ky - cy)**2)
    energy *= hbar**2 / (2 * m)
    vx = np.gradient(energy, dk, axis=0) / hbar
    keep = vx > 0
    e, v = energy[keep] / q, vx[keep]
    order = np.argsort(e)
    return e[order], v[order], SPIN * dk**2 / (4 * np.pi**2)


# Scaling laws from explicit filling of momentum states
grid_fixed_eta, grid_fixed_n = {}, {}
single = None
n_target = density(eta_one, SPIN)
for g in (1, 2, 4, 6):
    e, v, w = right_movers(g)
    if g == 1:
        single = (e, v, w)
    count = np.searchsorted(e, eta_one)
    assert close(w * count, density(eta_one, SPIN * g), 0.01)
    grid_fixed_eta[g] = q * w * v[:count].sum()
    assert close(grid_fixed_eta[g], current(eta_one, SPIN * g), 0.01)
    grid_fixed_n[g] = q * w * v[:int(round(n_target / w))].sum()
    gate_volts = e + q * w * np.arange(1, e.size + 1) / C
    count = np.searchsorted(gate_volts, overdrive)
    assert close(q * w * v[:count].sum(), gate_current(g, C, overdrive), 0.01)
    assert close(grid_fixed_eta[g] / grid_fixed_eta[1], g, 0.01)
    assert close(grid_fixed_n[g] / grid_fixed_n[1], g**-0.5, 0.01)


# Local exponent and optimum from a numerical gate solution
area_half_disc = quad(lambda s: 2 * np.sqrt(1 - s * s), 0, 1)[0]
flux_half_disc = quad(lambda s: 2 * s * np.sqrt(1 - s * s), 0, 1)[0]


def numerical_gate_current(g, cap):
    def sheet(eta):
        return SPIN * g * wave_number(eta)**2 * area_half_disc / (4 * np.pi**2)
    eta = brentq(lambda x: x + q * sheet(x) / cap - overdrive, 0, overdrive,
                 xtol=1e-15)
    return (SPIN * g * q * hbar / m * wave_number(eta)**3
            * flux_half_disc / (4 * np.pi**2))


def exponent(func, g, step=0.01):
    return (np.log(func(g * (1 + step)) - 0.0) - np.log(func(g * (1 - step)))) \
        / np.log((1 + step) / (1 - step))


x = valleys * r
local_exponent = 1 - 1.5 * x / (1 + x)
assert abs(exponent(lambda g: numerical_gate_current(g, C), valleys)
           - local_exponent) < 1e-3
C_large = 20 * C
best = minimize_scalar(lambda g: -numerical_gate_current(g, C_large),
                       bounds=(0.5, 50), method="bounded",
                       options={"xatol": 1e-6})
assert close(best.x, 2 / one_valley_ratio(C_large), 1e-3)
assert abs(exponent(lambda g: numerical_gate_current(g, 1e4 * C), 2) - 1) < 0.01
assert abs(exponent(lambda g: numerical_gate_current(g, 1e-4 * C), 2) + 0.5) < 0.01


# Finite temperature, with the overdrive still measured from the zero-temperature threshold
def thermal_density(eta, T, copies):
    if T == 0:
        return density(max(eta, 0.0), copies)
    kT = kB * T / q
    return density(kT * np.logaddexp(0, eta / kT), copies)


def thermal_current(eta, T, copies):
    if T == 0:
        return current(max(eta, 0.0), copies)
    kT = kB * T / q
    low, high = max(0.0, eta - 40 * kT), max(eta, 0.0) + 40 * kT
    integral = quad(lambda y: y**1.5 / (4 * kT * np.cosh((y - eta) / (2 * kT))**2),
                    low, high, epsabs=0, epsrel=1e-9, limit=300)[0]
    return current(1.0, copies) * integral


e, v, w = single
occupation = expit(-(e - eta_one) * q / (kB * temperature))
assert close(w * occupation.sum(),
             thermal_density(eta_one, temperature, SPIN), 0.01)
assert close(q * w * (v * occupation).sum(),
             thermal_current(eta_one, temperature, SPIN), 0.01)


def solve_gate(bands, T):
    """bands: list of (copies, offset in eV). Returns eta, density, current."""
    def total(eta):
        return sum(thermal_density(eta - off, T, c) for c, off in bands)
    eta = brentq(lambda y: y + q * total(y) / C - overdrive, -0.5, overdrive,
                 xtol=1e-14)
    return eta, total(eta), sum(thermal_current(eta - off, T, c)
                                for c, off in bands)


copies = SPIN * valleys
eta, n, J = solve_gate([(copies, 0.0)], 0)
assert close(eta, overdrive / (1 + x), 1e-9)
assert close(J, gate_current(valleys, C, overdrive), 1e-9)
assert drain_bias > eta
velocity = J / (q * n)
assert close(velocity, 4 * hbar * wave_number(eta) / (3 * np.pi * m), 1e-9)


def fixed_charge_current(g, T):
    kT = kB * T / q
    filling = n / (density(1.0, SPIN * g) * kT)
    level = kT * (filling + np.log(-np.expm1(-filling)))
    return thermal_current(level, T, SPIN * g)


def charge_exponent(T):
    return exponent(lambda g: fixed_charge_current(g, T), valleys)


assert abs(charge_exponent(5.0) + 0.5) < 0.01
assert abs(charge_exponent(3e4)) < 0.01
eta_T, n_T, J_T = solve_gate([(copies, 0.0)], temperature)
gate_exponent_T = exponent(
    lambda g: solve_gate([(SPIN * g, 0.0)], temperature)[2], valleys)
drain_share = (thermal_current(eta_T - drain_bias, temperature, copies) / J_T)

# Band details
J_split = solve_gate([(valleys, 0.0), (valleys, spin_splitting)], 0)[2]
eta_Q, n_Q, J_Q = solve_gate([(copies, 0.0), (6 * SPIN, q_valley_offset)],
                             temperature)
share_Q = thermal_density(eta_Q - q_valley_offset, temperature, 6 * SPIN) / n_Q

# Tunnelling and reflection at a parabolic barrier, at fixed eta
half_length = channel_length / 2
barrier_quantum = hbar * np.sqrt(2 * barrier_drop * q / m) / half_length / q


def landauer(transmission, low):
    def modes(energy):
        return wave_number(eta - energy) / np.pi
    integral = quad(lambda y: modes(y) * transmission(y), low, eta,
                    epsrel=1e-9, limit=300)[0]
    return copies * q / const.h * q * integral


assert close(landauer(lambda y: 1.0, 0.0), J, 1e-6)
J_tunnel = landauer(lambda y: expit(2 * np.pi * y / barrier_quantum),
                    -barrier_drop)

# Elastic backscattering at fixed charge, estimated with the mean free path
# at the ballistic zero-temperature Fermi level
fermi_velocity = hbar * wave_number(eta) / m
mean_cos2 = quad(lambda a: np.cos(a)**2, -np.pi / 2, np.pi / 2)[0] / np.pi
mean_cos = quad(np.cos, -np.pi / 2, np.pi / 2)[0] / np.pi
free_path = 2 * (mobility * m / q) * fermi_velocity * mean_cos2 / mean_cos
assert close(free_path, np.pi * hbar * wave_number(eta) * mobility / (2 * q), 1e-9)


def scattering_factor(t):
    return t / (2 - t)**1.5


n_ball = int(round(n_target / w))
n_half = int(round(n_ball / 1.5))
assert close(0.5 * v[:n_half].sum() / v[:n_ball].sum(), scattering_factor(0.5), 0.01)
thermal_layer = half_length * np.sqrt(kB * temperature / q / barrier_drop)
factor_layer = scattering_factor(free_path / (free_path + thermal_layer))
factor_full = scattering_factor(free_path / (free_path + channel_length))

# Source contact resistance
J_contact = brentq(lambda j: j - gate_current(
    valleys, C, max(overdrive - j * contact_resistance, 0.0)), 0, J)

oxide_field = (overdrive - eta) / eot
C_Q = x * C

print(f"valley mass (rough): {mass_ratio:.2f} m0; valleys: {valleys}")
print(f"equivalent oxide thickness: {eot*1e9:.2f} nm; overdrive: {overdrive:.2f} V")
print(f"drain bias: {drain_bias:.2f} V; channel length: {channel_length*1e9:.1f} nm")
print(f"insulator capacitance C: {C*100:.3f} uF/cm2")
print(f"half-filled quantum capacitance C_Q: {C_Q*100:.2f} uF/cm2")
print(f"r (one valley): {r:.3f}; C_Q/C (example): {x:.3f}")
print(f"eta: {eta*1e3:.2f} meV; k_F: {wave_number(eta)*1e-9:.4f} 1/nm")
print(f"sheet density n: {n*1e-4:.4e} 1/cm2")
print(f"injection velocity: {velocity*100:.4e} cm/s")
print(f"saturation current J: {J:.1f} uA/um = {J*1e-3:.4f} mA/um")
print(f"local exponent at fixed overdrive, T=0: {local_exponent:.4f}")
print("J in uA/um at [example eta | example n | example overdrive]:")
for g in (1, 2, 4, 6):
    eta_g = eta * valleys / g
    print(f"  g={g}: {current(eta, SPIN*g):.1f} | {current(eta_g, SPIN*g):.1f}"
          f" | {gate_current(g, C, overdrive):.1f}")
print("momentum-grid current ratios J(g)/J(1) [fixed eta | fixed n]:")
for g in (2, 4, 6):
    print(f"  g={g}: {grid_fixed_eta[g]/grid_fixed_eta[1]:.4f}"
          f" | {grid_fixed_n[g]/grid_fixed_n[1]:.4f}")
print(f"optimum g, this mass and oxide (continuous): {2/r:.3f}")
print(f"optimum g, mass ten times lighter: {20/r:.2f}")
print(f"oxide thickness for C_Q/C = 2: {eot*2/x*1e9:.3f} nm")
print(f"oxide thickness for C_Q/C = 0.1: {eot*0.1/x*1e9:.4f} nm")
print("Neglected effects (rough inputs):")
print(f"temperature: {temperature:.0f} K; kT: {kB*temperature/q*1e3:.2f} meV")
print(f"eta at this temperature: {eta_T*1e3:.2f} meV; n: {n_T*1e-4:.4e} 1/cm2")
print(f"J at this temperature: {J_T:.1f} uA/um; change: {100*(J_T/J-1):.1f} %")
print(f"fixed-charge exponent at this temperature: {charge_exponent(temperature):.3f}")
print(f"fixed-overdrive exponent at this temperature: {gate_exponent_T:.3f}")
print(f"drain-injected / source-injected current: {drain_share:.1e}")
print(f"upper spin band raised by {spin_splitting*1e3:.1f} meV, J change: {100*(J_split/J-1):.2f} %")
print(f"Q valleys at {q_valley_offset:.2f} eV, charge share: {100*share_Q:.2f} %")
print(f"Q valleys, J change at this temperature: {100*(J_Q/J_T-1):.2f} %")
print(f"nonparabolicity, eta/gap for gap {band_gap:.1f} eV: {100*eta/band_gap:.2f} %")
print(f"barrier drop at half length: {barrier_drop:.2f} eV")
print(f"barrier quantum: {barrier_quantum*1e3:.2f} meV")
print(f"barrier tunnelling and reflection, J change: {100*(J_tunnel/J-1):.2f} %")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; mean free path: {free_path*1e9:.2f} nm")
print(f"thermal layer length: {thermal_layer*1e9:.2f} nm")
print(f"J factor, scattering in thermal layer: {factor_layer:.3f}")
print(f"J factor, scattering in full channel: {factor_full:.3f}")
print(f"source contact resistance: {contact_resistance*1e6:.0f} ohm um")
print(f"J with contact resistance: {J_contact:.1f} uA/um")
print(f"field in SiO2-equivalent insulator: {oxide_field*1e-8:.2f} MV/cm")
print(f"field for relative permittivity {high_k:.0f}: {oxide_field*3.9/high_k*1e-8:.2f} MV/cm")
print("OK")
```

Printed output:

```
valley mass (rough): 0.50 m0; valleys: 2
equivalent oxide thickness: 1.00 nm; overdrive: 0.50 V
drain bias: 0.50 V; channel length: 10.0 nm
insulator capacitance C: 3.453 uF/cm2
half-filled quantum capacitance C_Q: 33.46 uF/cm2
r (one valley): 4.845; C_Q/C (example): 9.691
eta: 46.77 meV; k_F: 0.7834 1/nm
sheet density n: 9.7684e+12 1/cm2
injection velocity: 7.6985e+06 cm/s
saturation current J: 1204.9 uA/um = 1.2049 mA/um
local exponent at fixed overdrive, T=0: -0.3597
J in uA/um at [example eta | example n | example overdrive]:
  g=1: 602.4 | 1703.9 | 1490.1
  g=2: 1204.9 | 1204.9 | 1204.9
  g=4: 2409.7 | 852.0 | 915.4
  g=6: 3614.6 | 695.6 | 766.2
momentum-grid current ratios J(g)/J(1) [fixed eta | fixed n]:
  g=2: 2.0005 | 0.7072
  g=4: 4.0010 | 0.5000
  g=6: 6.0018 | 0.4082
optimum g, this mass and oxide (continuous): 0.413
optimum g, mass ten times lighter: 4.13
oxide thickness for C_Q/C = 2: 0.206 nm
oxide thickness for C_Q/C = 0.1: 0.0103 nm
Neglected effects (rough inputs):
temperature: 300 K; kT: 25.85 meV
eta at this temperature: 42.65 meV; n: 9.8571e+12 1/cm2
J at this temperature: 1538.3 uA/um; change: 27.7 %
fixed-charge exponent at this temperature: -0.223
fixed-overdrive exponent at this temperature: -0.090
drain-injected / source-injected current: 8.9e-09
upper spin band raised by 3.0 meV, J change: -0.41 %
Q valleys at 0.20 eV, charge share: 0.37 %
Q valleys, J change at this temperature: -0.11 %
nonparabolicity, eta/gap for gap 2.0 eV: 2.34 %
barrier drop at half length: 0.10 eV
barrier quantum: 34.92 meV
barrier tunnelling and reflection, J change: 1.77 %
mobility: 50 cm2/Vs; mean free path: 4.05 nm
thermal layer length: 2.54 nm
J factor, scattering in thermal layer: 0.377
J factor, scattering in full channel: 0.129
source contact resistance: 100 ohm um
J with contact resistance: 896.0 uA/um
field in SiO2-equivalent insulator: 4.53 MV/cm
field for relative permittivity 20: 0.88 MV/cm
OK
```
